# Why fixed displacement can stabilise the nonpolar state of a ferroelectric: a program that tests the result

```python
"""
Result under test: a ferroelectric with U(P) = -a P^2/2 + b P^4/4 has an
unstable nonpolar state at fixed field E (curvature -a), while at fixed
displacement D = eps_b E + P the curvature is 1/eps_b - a, so the nonpolar
state is stable against uniform changes of P if and only if a <= 1/eps_b
(at equality the curvature vanishes and the quartic term holds P at zero).
Scaled symbols: p = P/P0, d = D/P0, field f = eps0 E/P0, A = eps0 a.
Permittivities are relative to eps0; lengths in the film solver are in nm.
EB, EX: background permittivity along and across the polar axis.
ED: permittivity of the dielectric layers; G_NM2 = eps0 * gradient coefficient.
The well parameters are of the rough size found for lead titanate films.
EX is illustrative: under moderate compressive strain lead titanate has a much
larger in-plane permittivity, which lowers the stripe threshold.
T_CURIE is for unstrained lead titanate; compressive strain raises it, so the
linear law used here overstates the effect of heating.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigvalsh
from scipy.optimize import brentq, minimize_scalar

EPS0 = sc.epsilon_0
P0 = 0.70                 # C/m^2
BARRIER = 1.0e8           # J/m^3
EB, EX, ED = 7.0, 100.0, 25.0
GRADIENT = 1.0e-10        # m^3/F
G_NM2 = GRADIENT * EPS0 * 1e18
FILM, SIDE = 10.0, 2.0    # nm
SIGMA = 1.0e-10           # S/m, rough film conductivity
BREAKDOWN = 5.0e8         # V/m, rough dielectric strength
T_CURIE, T_ROOM, T_HOT = 760.0, 300.0, 400.0   # K, rough


def well_stiffness(power):
    """Solve for a from the well position and depth; last term ~ P^power."""
    matrix = np.array([[-1.0, 1.0], [-0.5, 1.0 / power]])
    return np.linalg.solve(matrix, [0.0, -BARRIER / P0**2])[0]


a = well_stiffness(4)
a_sextic = well_stiffness(6)
assert np.isclose(a, 4 * BARRIER / P0**2, rtol=1e-12)
A = EPS0 * a
eps_total = EB - 1 / A


# --- Stability seen in the relaxation of P, without any energy function ---
def relax(stiff, fixed_d, duration, seed=1e-3):
    def rate(_, p):
        field = -p / EB if fixed_d else 0.0 * p
        return stiff * p - stiff * p**3 + field
    run = solve_ivp(rate, (0, duration), [seed], method="LSODA",
                    rtol=1e-9, atol=1e-13)
    assert run.success
    return run.y[0, -1]


p_fixed_e = relax(A, False, 60 / A)
p_fixed_d = relax(A, True, 60 / A)
assert abs(p_fixed_e - 1) < 1e-6
assert abs(p_fixed_d) < 1e-8
measured_rate = -np.log(relax(A, True, 10.0) / 1e-3) / 10.0
assert np.isclose(measured_rate, 1 / EB - A, rtol=1e-4)
deep_results = {}
for ratio in (0.9, 1.1, 2.0):
    final = relax(ratio / EB, True, 4000.0)
    expected = np.sqrt(max(0.0, 1 - 1 / ratio))
    assert abs(final - expected) < 1e-5
    deep_results[ratio] = final


# --- States at given D, and energy after P has relaxed ---
def state(d):
    return brentq(lambda p: -A * p + A * p**3 - (d - p) / EB,
                  -3, 3, xtol=1e-15, rtol=1e-14)


def field_at(d):
    return (d - state(d)) / EB


def relaxed_energy(d):
    p = state(d)
    return -A * p**2 / 2 + A * p**4 / 4 + (d - p)**2 / (2 * EB)


def real_states(stiff, d):
    roots = np.roots([stiff, 0.0, 1 / EB - stiff, -d / EB])
    return int(np.sum(np.abs(roots.imag) < 1e-9))


assert all(real_states(A, d) == 1 for d in np.linspace(-1.5, 1.5, 61))
assert real_states(2 / EB, 0.0) == 3
step = 1e-3
second = (relaxed_energy(step) - 2 * relaxed_energy(0.0)
          + relaxed_energy(-step)) / step**2
assert np.isclose(second, 1 / eps_total, rtol=1e-3) and second < 0
slope = (relaxed_energy(0.4 + step) - relaxed_energy(0.4 - step)) / (2 * step)
assert np.isclose(slope, field_at(0.4), rtol=1e-4)
largest_field = max(abs(field_at(d)) for d in np.linspace(0, 1, 2001))
assert np.isclose(largest_field, 2 * A / (3 * np.sqrt(3)), rtol=1e-5)


# --- Leakage: charge crossing the film lets D drift; time unit eps0/sigma ---
def leak(duration, seed=1e-4):
    run = solve_ivp(lambda _, y: [-field_at(y[0])], (0, duration), [seed],
                    method="LSODA", rtol=1e-8, atol=1e-12)
    assert run.success
    return run.y[0, -1]


assert np.isclose(leak(abs(eps_total)) / 1e-4, np.e, rtol=1e-3)
d_after_leak = leak(40 * abs(eps_total))
assert abs(d_after_leak - 1) < 1e-5
leak_time = abs(eps_total) * EPS0 / SIGMA


# --- Film electrostatics by finite elements: P_z(z) cos(q x) ---
def side_load(q, side):
    return ED * q / np.tanh(q * side)


def cost_matrix(q, film, side, n, isolated=False, gradient=G_NM2):
    """Electrostatic plus gradient curvature; the well term -A is left out."""
    h = film / n
    left, right = np.eye(n, n + 1), np.eye(n, n + 1, 1)
    derivative = (right - left) / h
    overlap = (left + right).T @ (left + right)
    mass = h / 6 * (overlap + np.diag(np.diag(overlap)))
    system = h * EB * derivative.T @ derivative + q**2 * EX * mass
    if not isolated:
        system[0, 0] += side_load(q, side)
        system[-1, -1] += side_load(q, side)
    electric = h * derivative @ np.linalg.solve(system, derivative.T)
    bend = (np.eye(n - 1, n, 1) - np.eye(n - 1, n)) / h
    total = electric + gradient * (q**2 * np.eye(n) + bend.T @ bend)
    return (total + total.T) / 2


def lowest_cost(q, film, side, n):
    return eigvalsh(cost_matrix(q, film, side, n),
                    subset_by_index=[0, 0])[0]


def uniform_cost(q, film, side):
    kappa = q * np.sqrt(EX / EB)
    t = np.tanh(kappa * film / 2)
    return (2 * t / (film * (EB * kappa + side_load(q, side) * t))
            + G_NM2 * q**2)


def best_stripe(cost):
    found = minimize_scalar(cost, bounds=(0.3, 4.0), method="bounded",
                            options={"xatol": 1e-4})
    return found.fun, found.x


# Uniform polarisation: no outside charge (fixed D), then shorted stack.
isolated_cost = cost_matrix(1e-3, FILM, SIDE, 60, isolated=True).mean() * 60
assert np.isclose(isolated_cost, 1 / EB, rtol=2e-3)
stack_cost = 1 / (EB + ED * FILM / (2 * SIDE))
assert np.isclose(lowest_cost(1e-4, FILM, SIDE, 60), stack_cost, rtol=1e-3)
critical_dielectric = FILM * ED / (1 / A - EB)
side_root = brentq(lambda s: lowest_cost(1e-4, FILM, s, 60) - A, 0.1, 5.0)
assert np.isclose(2 * side_root, critical_dielectric, rtol=2e-3)

# Stripes: closed form for P uniform through the film, then free profile.
for q_test in (0.3, 1.0, 1.6):
    numeric = cost_matrix(q_test, FILM, SIDE, 240, gradient=0.0).mean() * 240
    formula = uniform_cost(q_test, FILM, SIDE) - G_NM2 * q_test**2
    assert np.isclose(numeric, formula, rtol=1e-2)   # mesh error of h^2 size
trial_cost, trial_q = best_stripe(lambda q: uniform_cost(q, FILM, SIDE))
free_cost, free_q = best_stripe(lambda q: lowest_cost(q, FILM, SIDE, 120))
assert free_cost < trial_cost < A < stack_cost


def threshold_thickness(stiff, n):
    return brentq(lambda t: best_stripe(
        lambda q: lowest_cost(q, t, SIDE, n))[0] - stiff, 0.8, 12.0, xtol=1e-4)


threshold = threshold_thickness(A, 60)
threshold_fine = threshold_thickness(A, 120)
assert abs(threshold_fine - threshold) < 0.02 * threshold_fine
trial_threshold = brentq(lambda t: best_stripe(
    lambda q: uniform_cost(q, t, SIDE))[0] - A, 0.8, 12.0)
assert threshold_fine < trial_threshold < FILM
hot_ratio = (T_CURIE - T_HOT) / (T_CURIE - T_ROOM)
threshold_hot = threshold_thickness(A * hot_ratio, 60)

# --- Direct tunnelling through the whole stack, rough 1 eV and 0.3 m_e ---
decay = np.sqrt(2 * 0.3 * sc.m_e * sc.e) / sc.hbar
length = (FILM + 2 * SIDE) * 1e-9
spread = quad(lambda x: x * np.exp(-2 * decay * length
                                  * (np.sqrt(1 + x * x) - 1)), 0, 3)[0]
tunnel_sigma = (2 * sc.e**2 / sc.h * decay**2 / (2 * np.pi) * spread
                * np.exp(-2 * decay * length) * length)
assert tunnel_sigma < SIGMA

to_mvcm = 1e-8
unit = 1 / EPS0 / 1e9     # scaled stiffness -> 10^9 m/F
print(f"well polarisation P0: {P0*100:.1f} uC/cm2")
print(f"barrier: {BARRIER/1e9:.2f} GJ/m3")
print(f"background permittivity along axis: {EB:.1f} eps0")
print(f"in-plane permittivity: {EX:.0f} eps0")
print(f"dielectric-layer permittivity: {ED:.0f} eps0")
print(f"gradient coefficient g: {GRADIENT:.1e} m3/F")
print(f"film thickness: {FILM:.1f} nm")
print(f"dielectric on each side: {SIDE:.1f} nm")
print(f"well stiffness a: {a/1e9:.3f} 10^9 m/F")
print(f"quartic coefficient b: {a/P0**2/1e9:.3f} 10^9 m5/(F C2)")
print(f"1/eps_b: {unit/EB:.2f} 10^9 m/F")
print(f"curvature at fixed E: {-A*unit:.3f} 10^9 m/F")
print(f"curvature at fixed D: {(1/EB-A)*unit:.2f} 10^9 m/F")
print(f"stability ratio 1/(a eps_b): {1/(A*EB):.1f}")
print(f"barrier at loss of stability: {BARRIER/(A*EB)/1e9:.2f} GJ/m3")
print(f"relaxed P/P0 at E=0, seed 0.001: {p_fixed_e:.4f}")
print(f"relaxed |P/P0| at D=0, same seed: {abs(p_fixed_d):.4f}")
for ratio, final in deep_results.items():
    print(f"D=0, a*eps_b={ratio:.1f}: relaxed P/P0 = {abs(final):.4f}")
print(f"static permittivity at P=0: {eps_total:.1f} eps0")
print(f"W''(0), numerical: {second*unit:.3f} 10^9 m/F")
print(f"field if P=P0 at D=0: {P0/(EPS0*EB)*to_mvcm:.0f} MV/cm")
print(f"largest branch field: {largest_field*P0/EPS0*to_mvcm:.2f} MV/cm")
print(f"critical total dielectric: {critical_dielectric:.2f} nm")
print(f"shorted-stack curvature: {(stack_cost-A)*unit:.2f} 10^9 m/F")
print(f"stripe curvature, uniform depth: {(trial_cost-A)*unit:.3f} 10^9 m/F")
print(f"its stripe period: {2*np.pi/trial_q:.2f} nm")
print(f"stripe curvature, free depth: {(free_cost-A)*unit:.3f} 10^9 m/F")
print(f"its stripe period: {2*np.pi/free_q:.2f} nm")
print(f"stripe threshold, uniform depth: {trial_threshold:.2f} nm")
print(f"stripe threshold, free depth: {threshold_fine:.2f} nm")
print(f"mesh shift, 60 to 120 cells: {threshold_fine-threshold:.4f} nm")
print(f"rough Curie temperature: {T_CURIE:.0f} K")
print(f"a(400 K)/a(300 K), linear law: {hot_ratio:.2f}")
print(f"stripe threshold at 400 K: {threshold_hot:.2f} nm")
print(f"a for sextic well, no quartic term, same P0, barrier: {a_sextic/1e9:.3f} 10^9 m/F")
print(f"rough dielectric strength: {BREAKDOWN*to_mvcm:.1f} MV/cm")
print(f"D at dielectric breakdown: {ED*EPS0*BREAKDOWN*100:.1f} uC/cm2")
print(f"dielectric field at D=P0: {P0/(ED*EPS0)*to_mvcm:.1f} MV/cm")
print(f"rough film conductivity: {SIGMA:.1e} S/m")
print(f"leakage growth time, open circuit: {leak_time:.1f} s")
print(f"D/P0 after long leakage: {d_after_leak:.4f}")
print(f"tunnelling conductivity (1 eV, 0.3 m_e): {tunnel_sigma:.1e} S/m")
print("all tests passed")
```

It prints:

```
well polarisation P0: 70.0 uC/cm2
barrier: 0.10 GJ/m3
background permittivity along axis: 7.0 eps0
in-plane permittivity: 100 eps0
dielectric-layer permittivity: 25 eps0
gradient coefficient g: 1.0e-10 m3/F
film thickness: 10.0 nm
dielectric on each side: 2.0 nm
well stiffness a: 0.816 10^9 m/F
quartic coefficient b: 1.666 10^9 m5/(F C2)
1/eps_b: 16.13 10^9 m/F
curvature at fixed E: -0.816 10^9 m/F
curvature at fixed D: 15.32 10^9 m/F
stability ratio 1/(a eps_b): 19.8
barrier at loss of stability: 1.98 GJ/m3
relaxed P/P0 at E=0, seed 0.001: 1.0000
relaxed |P/P0| at D=0, same seed: 0.0000
D=0, a*eps_b=0.9: relaxed P/P0 = 0.0000
D=0, a*eps_b=1.1: relaxed P/P0 = 0.3015
D=0, a*eps_b=2.0: relaxed P/P0 = 0.7071
static permittivity at P=0: -131.4 eps0
W''(0), numerical: -0.860 10^9 m/F
field if P=P0 at D=0: 113 MV/cm
largest branch field: 2.20 MV/cm
critical total dielectric: 1.90 nm
shorted-stack curvature: 0.81 10^9 m/F
stripe curvature, uniform depth: -0.312 10^9 m/F
its stripe period: 4.89 nm
stripe curvature, free depth: -0.609 10^9 m/F
its stripe period: 6.40 nm
stripe threshold, uniform depth: 4.88 nm
stripe threshold, free depth: 2.57 nm
mesh shift, 60 to 120 cells: 0.0011 nm
rough Curie temperature: 760 K
a(400 K)/a(300 K), linear law: 0.78
stripe threshold at 400 K: 3.28 nm
a for sextic well, no quartic term, same P0, barrier: 0.612 10^9 m/F
rough dielectric strength: 5.0 MV/cm
D at dielectric breakdown: 11.1 uC/cm2
dielectric field at D=P0: 31.6 MV/cm
rough film conductivity: 1.0e-10 S/m
leakage growth time, open circuit: 11.6 s
D/P0 after long leakage: 1.0000
tunnelling conductivity (1 eV, 0.3 m_e): 1.3e-30 S/m
all tests passed
```
